# Interface Potential Step from Doubly Charged Oxygen Transfer in Gate Stacks, part 1

(Sections cited here and not found follow in the second part.)

## I. The step across smooth charge sheets

### What dimensions allow

Doubly charged oxygen ions cross from a high-k oxide into SiO2 and leave charged vacancies behind. Each crossing releases an energy $g$, and the separated charge builds up a potential step $V$ that opposes further crossings. The question is how large $V$ is when the transfer stops.

Write $q=2e$, with $e>0$, for the magnitude of the charge carried by one ion. Let $n$ ions cross per unit area and treat the charge as smooth, so that only the charge per area $\sigma=qn$ matters. The released energy per area is then

$$
gn=\frac{g}{q}\,\sigma .
$$

The model contains two constants: the voltage $g/q$ and the capacitance per area $C$ of the thin layer between the charges. A capacitance per area has the dimension of charge per area and per volt. No charge per area is available to cancel that dimension, because $\sigma$ is the unknown. The only voltage that can be formed is therefore a multiple of $g/q$:

$$
V=\alpha\,\frac{g}{q}=\alpha\,\frac{g}{2e},
$$

with $\alpha$ a pure number. Layer thickness and permittivity cannot appear. What remains is to find $\alpha$, and then to see which added physics supplies a further constant and spoils the argument.

### Charges, signs and the meaning of $g$

Let $z$ point from the high-k oxide to the SiO2. The vacancies, of charge $+q$ each, lie in a sheet at $z=-d/2$. The transferred ions, of charge $-q$ each, lie in a sheet at $z=+d/2$. The high-k side is positive, and the step is defined as

$$
V=\phi_{\text{high-k}}-\phi_{\text{SiO2}}>0 .
$$

The ions are taken to be mobile during an anneal and frozen afterwards. The vacancies keep their charge $+2e$, free sites remain plentiful, and no outside field acts.

The energy $g>0$ contains everything gained by one transfer except the work against the mean potential step: bond energies, local relaxation and, at finite temperature, entropy. For now it is the same for every ion. This definition matters, and the second half shows how far $g$ can lie from the energy of one isolated transfer.

### The simplest case: one linear dielectric

Let the permittivity be $\varepsilon=\varepsilon_0\varepsilon_r$ throughout. The two sheets together are neutral, so the displacement $D$ vanishes outside them. Gauss's law at the positive sheet gives $D=\sigma=qn$ between them. The field is $E=qn/\varepsilon$, directed along $+z$, and

$$
V(n)=\int_{-d/2}^{d/2}E\,dz=\frac{qnd}{\varepsilon}=\frac{qn}{C},
\qquad C=\frac{\varepsilon}{d}.
$$

Now suppose $n'$ ions per area have already crossed. Moving a charge $-q$ from the high-k side to the SiO2 side changes its electrostatic energy by

$$
-q\left(\phi_{\text{SiO2}}-\phi_{\text{high-k}}\right)=+qV(n').
$$

The two minus signs cancel, so the step opposes the transfer. Adding the work for all ions gives the capacitor energy per area,

$$
w(n)=\int_0^n qV(n')\,dn'
=\frac{q^2d}{\varepsilon}\int_0^n n'\,dn'
=\frac{q^2n^2d}{2\varepsilon}.
$$

The field energy gives the same value: $\tfrac12\varepsilon E^2d=\tfrac12\varepsilon(qn/\varepsilon)^2d$.

The total energy per area, measured from the state without transfer, is

$$
f(n)=-gn+\frac{q^2n^2d}{2\varepsilon}.
$$

Its derivatives are

$$
\frac{df}{dn}=-g+\frac{q^2nd}{\varepsilon}=-g+qV,
\qquad
\frac{d^2f}{dn^2}=\frac{q^2d}{\varepsilon}>0 .
$$

The first vanishes at equilibrium and the second shows that the stationary point is a minimum. Hence

$$
\boxed{V=\frac{g}{q}=\frac{g}{2e}},
\qquad
n=\frac{\varepsilon V}{qd}=\frac{\varepsilon g}{q^2d}=\frac{\varepsilon_0\varepsilon_r\,g}{4e^2d}.
$$

So $\alpha=1$. The next ion gains $g$ chemically and pays $2eV$ electrically, and transfer stops when the two are equal.

For numbers, take round parameters in the rough regime of an Al2O3/SiO2 interface: $g=0.60$ eV, $d=0.30$ nm and $\varepsilon_r=6$. Then

$$
V=\frac{0.60\ \text{eV}}{2e}=0.30\ \text{V}.
$$

The capacitance is $17.71\ \mu\text{F/cm}^2$, so the sheet charge is $17.71\times0.300=5.31\ \mu\text{C/cm}^2$. This corresponds to $n=1.66\times10^{13}\ \text{cm}^{-2}$, or $0.166\ \text{nm}^{-2}$. With $10^{15}$ sites per cm² only 1.7 % of the sites are used, which agrees with the assumption of plentiful sites.

As a limit, let $g\to0$: both $V$ and $n$ vanish. For $g<0$ the derivative is positive already at $n=0$, and this model gives no transfer in this direction. If instead $d\to0$ at fixed $g$, the step stays at $g/q$ while $n$ grows as $1/d$. The formula must then fail, because the sites run out.

### Why the factor is one and not two

Insert the equilibrium relation $q^2nd/\varepsilon=g$ into the capacitor energy:

$$
w=\frac n2\,\frac{q^2nd}{\varepsilon}=\frac{gn}{2},
\qquad
f=-gn+\frac{gn}{2}=-\frac{gn}{2}.
$$

Half of the released energy is stored in the field. In the example $0.0995\ \text{eV/nm}^2$ is released and $0.0497\ \text{eV/nm}^2$ is stored. The other half is free energy lost as the system relaxes.

A different condition is that the total released and stored energies are equal. Setting $gn=q^2n^2d/(2\varepsilon)$ with $n\neq0$ gives $qV=2g$, which is 0.60 V here. At that point $f$ has climbed back to zero. It is not an equilibrium, since there $df/dn=-g+2g=g>0$ and ions would return. The two values of $\alpha$ thus answer two questions: where the next ion gains nothing, and where all ions together have gained nothing.

### First generalization: layered and nonlinear dielectrics

The permittivity may differ on the two sides. The displacement between the sheets is still $qn$, so

$$
V=qn\int_{-d/2}^{d/2}\frac{dz}{\varepsilon(z)}=\frac{qn}{C},
\qquad
\frac1C=\int_{-d/2}^{d/2}\frac{dz}{\varepsilon(z)} .
$$

Only the value of $C$ has changed, and $V=g/q$ follows as before. With relative permittivities 3.9 and 9, each over 0.15 nm,

$$
\frac{0.15}{3.9}+\frac{0.15}{9}=0.0551\ \text{nm},
$$

compared with $0.30/6=0.0500$ nm for the uniform layer. The density falls by the ratio $0.0500/0.0551=0.907$, to $1.50\times10^{13}\ \text{cm}^{-2}$, and the step remains 0.30 V. When both permittivities are equal the uniform result returns.

The internal field of the example is $0.30\ \text{V}/0.30\ \text{nm}=10$ MV/cm, so a linear response is doubtful. Let the field be any increasing function $E(D)$ with $E(0)=0$. The energy needed to polarize the layer is

$$
w(n)=d\int_0^{qn}E(D)\,dD .
$$

Differentiating with respect to the upper limit gives a factor $q$ from the chain rule:

$$
\frac{dw}{dn}=q\,d\,E(qn)=qV,
\qquad
\frac{d^2w}{dn^2}=q^2d\,E'(qn)>0 .
$$

The equilibrium step is again $g/q$. This goes beyond the dimensional argument, because a nonlinear dielectric does bring in a charge scale. The result survives because, in a lossless dielectric, the derivative of the stored energy with respect to charge is the voltage. The increasing $E(D)$ ensures that the stationary point is a minimum.

As a test case, take a dielectric that stiffens as

$$
E(D)=\frac D\varepsilon\left[1+\left(\frac{D}{D_s}\right)^2\right],
$$

with $D_s$ equal to the sheet charge of the linear solution. Put $x=D/D_s$. The condition $E(D)d=g/q=D_sd/\varepsilon$ becomes $x+x^3=1$, with the solution $x=0.682$. The density is then $0.682\times1.658=1.13\times10^{13}\ \text{cm}^{-2}$. Direct minimization of the energy gives this density and a step of 0.300 V.

The equal division of energy does not survive. Integration gives $w=(dD^2/\varepsilon)(\tfrac12+\tfrac14x^2)$, whereas the released energy is $gn=qnV=(dD^2/\varepsilon)(1+x^2)$. With $x^2=0.466$ their ratio is $0.616/1.466=0.42$. For $x\to0$ it returns to one half.

### Second generalization: a background field

Let charges far from the interface produce a displacement $D_0$ along $+z$, and hold those charges fixed. The field without the dipole is $F=D_0/\varepsilon$. The energy added to the layer by the transferred ions is the difference of two field energies:

$$
w=\frac{d}{2\varepsilon}\left[(D_0+qn)^2-D_0^2\right]
=\frac d\varepsilon\left[D_0qn+\frac{q^2n^2}{2}\right].
$$

Therefore

$$
\frac{dw}{dn}=q\left(Fd+\frac{qnd}{\varepsilon}\right),
$$

and equating this to $g$ fixes the total step across the layer at $g/q$. The part due to the dipole is

$$
V=\frac gq-Fd .
$$

A field of 1.0 MV/cm, or 0.10 V/nm, lowers the dipole step by $0.10\times0.30=0.03$ V, to 0.27 V. A field in the opposite direction raises it. If $Fd$ exceeds $g/q$, the derivative of $f$ is positive at $n=0$ and no ions cross. This applies to a field present while the ions are mobile. A gate voltage applied after they are frozen does not change $n$.

### Third generalization: sheets of finite width

So far every ion crossed the full step. Let each sheet instead be spread along $z$ with a Gaussian of standard deviation $s$. Gauss's law gives $D(z)=qn\,h(z)$, where $h$ rises smoothly from 0 to 1 at the vacancy sheet and falls back to 0 at the ion sheet. For a uniform permittivity,

$$
V=\frac{qn}{\varepsilon}\int h\,dz,
\qquad
w=\frac{q^2n^2}{2\varepsilon}\int h^2\,dz .
$$

The first integral is the distance between the mean positions, which is still $d$. Since $h$ lies between 0 and 1, the second is smaller. The condition $dw/dn=g$ reads

$$
g=\frac{q^2n}{\varepsilon}\int h^2dz
=qV\,\frac{\int h^2dz}{d}.
$$

To find the integral, let $P(z)$ be the cumulative distribution of one sheet. At the rising edge $h=P$, and at the falling edge $h=1-P$, provided the two sheets do not overlap. In both cases $h-h^2=P(1-P)$.

Take two independent positions $X$ and $X'$ from this distribution. A point $z$ lies between them with probability $2P(1-P)$, because either one may be the lower. Integrating over $z$ gives their mean distance:

$$
\langle|X-X'|\rangle=2\int P(1-P)\,dz .
$$

The difference $X-X'$ is Gaussian with variance $2s^2$. A centred Gaussian of standard deviation $\tau$ has mean magnitude $\tau\sqrt{2/\pi}$, so here it is $\sqrt2\,s\sqrt{2/\pi}=2s/\sqrt\pi$. Each edge therefore removes $s/\sqrt\pi$, and

$$
\int h^2dz=d-\frac{2s}{\sqrt\pi},
\qquad
V=\frac gq\,\frac{1}{1-2s/(d\sqrt\pi)} .
$$

For $s=0.05$ nm the removed fraction is $0.10/(0.30\times1.772)=0.188$, and the step rises to 0.37 V. The limit $s\to0$ restores $g/q$. The step becomes larger because the average ion climbs only part of it, so a larger total step is needed to stop the transfer. The formula requires $s\ll d$; at $d/s=6$ it agrees with direct minimization to within 0.1 %.

### Fourth generalization: an energy that depends on coverage

Return to sharp sheets, and let $G(n)$ be the total non-capacitor free energy released per area. The amount released by the next ion is $g(n)=dG/dn$. Minimizing $f=-G+w$ gives

$$
qV=g(n)\quad\text{at the equilibrium density},
$$

and the point is a minimum if $q\,dV/dn>dg/dn$. This is the general form of the result for sharp sheets. It says that the electrochemical potential of the oxygen ion is the same on both sides. It gives a number only when $g(n)$ is known.

A linear decrease, $g(n)=g_0-\kappa n$, shows what changes. With $n=CV/q$,

$$
qV=g_0-\frac{\kappa CV}{q}
\quad\Longrightarrow\quad
V=\frac{g_0}{q}\,\frac{1}{1+\kappa C/q^2}.
$$

For $\kappa\to0$ the simple result returns. For $\kappa\neq0$ the capacitance, and with it thickness and permittivity, enters the step. The new constant $\kappa$ has supplied the scale that the opening argument lacked.

## II. Discrete pairs, entropy and fluctuations

### What is carried over

The ion charge has magnitude $q=2e$, the sheets are a distance $d$ apart, and the permittivity is $\varepsilon=\varepsilon_0\varepsilon_r$. A density $n$ of transferred ions gives the step $V=qnd/\varepsilon$ and the smooth capacitor energy $w=q^2n^2d/(2\varepsilon)$ per area. Equilibrium requires $qV=g(n)$, where $g(n)$ is the free energy released by the next ion apart from the mean capacitor work. For constant $g=0.60$ eV, with $d=0.30$ nm and $\varepsilon_r=6$, the step is 0.30 V and $n=0.166\ \text{nm}^{-2}$.

One combination recurs below. From $qV=(q^2d/\varepsilon)n$ and these numbers,

$$
K\equiv\frac{q^2d}{\varepsilon}=\frac{0.600\ \text{eV}}{0.1658\ \text{nm}^{-2}}=3.62\ \text{eV nm}^2 .
$$

### Dimensions once more

Real ions carry a definite charge, so $q$ now enters separately from $\sigma$. It supplies a Coulomb energy

$$
\frac{q^2}{4\pi\varepsilon d}=\frac{K}{4\pi d^2}
=\frac{3.62}{4\pi\times0.090}=3.2\ \text{eV},
$$

and hence the dimensionless number

$$
\lambda=\frac{q^2}{4\pi\varepsilon d\,g}=\frac{3.2}{0.60}=5.3 .
$$

Dimensions now permit $\alpha$ to depend on $\lambda$. Its meaning follows from the smooth-sheet density $n=\varepsilon g/(q^2d)$:

$$
nd^2=\frac{\varepsilon gd}{q^2}=\frac{1}{4\pi\lambda}=0.015 .
$$

A sheet looks smooth from the other sheet when many charges lie within an area $d^2$. Here there is 0.015 of a charge. Reaching $nd^2=1$ would require $gd=q^2/\varepsilon=K/d=12$ eV nm, whereas the example has $0.60\times0.30=0.18$ eV nm. The interface is therefore a dilute set of separate dipoles, and the capacitor energy needs a second look.

For sharp, smooth charge sheets and a constant energy $g$ per ion, the transfer stops at $V=g/(2e)$, whatever the layer's thickness and permittivity, but in the example the charges form a dilute set of separate dipoles. It remains to check the capacitor energy for such discrete pairs, and to find how entropy and the pairs' mutual repulsion change the step and its fluctuations.
